# Renormalised Numerov recursion: bounded ratios and node counting in coupled channels

## What symmetry fixes

In Hartree atomic units a radial function in a constant potential $V$ obeys

$$\psi''=2(V-E)\psi .$$

Consider the sum $\psi(r+h)+\psi(r-h)$ for a step $h$. Forming it turns solutions into solutions, because the equation is linear and the same at every $r$. It also preserves parity under $r\to-r$. There is one even and one odd independent solution, so each is multiplied by a number. Differentiation turns the odd solution into a multiple of the even one and commutes with forming the sum, so the two numbers are equal:

$$\psi(r+h)+\psi(r-h)=U\,\psi(r).$$

The number $U$ has no dimension, so it can depend only on $h^2(V-E)$, the one dimensionless combination available in these units.

The equation also has no scale for $\psi$: if $\psi$ is a solution, so is $c\psi$. Energies and nodes cannot depend on $c$, so it suffices to propagate the ratio $R_n=\psi_{n+1}/\psi_n$ on the grid $r_n=nh$. Division by $\psi_n$ gives

$$R_n=U-\frac1{R_{n-1}} .$$

A varying potential needs a local $U_n$ and a slightly modified $\psi$, both derived below.

## Three points by hand

Take $V=0$, three interior points and walls at $n=0$ and $n=4$. Anticipating the Numerov result, use

$$U=\frac{12}{1-T}-10,\qquad T=-\frac{h^2E}{6}.$$

Choose $h^2E=6/7$. Then $T=-1/7$ and $U=12\cdot\frac78-10=\frac12$. The left wall gives $1/R_0=\psi_0/\psi_1=0$, and so

$$R_1=\tfrac12,\qquad R_2=\tfrac12-2=-\tfrac32,\qquad R_3=\tfrac12+\tfrac23=\tfrac76 .$$

The values themselves, starting from $\psi_1=1$, are $1,\frac12,-\frac34,-\frac78$. They change sign once, between points 2 and 3, where the ratio is negative.

Compare this with the levels. For general $U$ the values are $\psi_2=U$, $\psi_3=U^2-1$ and $\psi_4=U(U^2-1)-U=U(U^2-2)$. The right wall requires $\psi_4=0$, so $U=\sqrt2,\,0,\,-\sqrt2$. Solving the definition of $U$ for the energy gives

$$h^2E=6\left(\frac{12}{10+U}-1\right)=\frac{6(2-U)}{10+U},$$

which is $0.308$, $1.2$ and $2.386$ for the three levels. One lies below $6/7\approx0.857$, and there is one negative ratio.

The choice $U=1$ exposes a difficulty: $R_1=1$, $R_2=0$, and $R_3$ requires division by zero. The solution is harmless, with values $1,1,0,-1$; a node has merely fallen on a grid point. To keep the ratios finite, the recursion therefore needs a rule for this case, given below.

## The recursion for a varying potential

Let $V(r)$ now be a real symmetric $m\times m$ matrix coupling $m$ channels; $m=1$ is the ordinary radial equation. A centrifugal term belongs to $V$. Taylor expansion about $r_n$ removes the odd derivatives:

$$\psi_{n+1}-2\psi_n+\psi_{n-1}=h^2\psi_n''+\frac{h^4}{12}\psi_n^{(4)}+\frac{h^6}{360}\psi_n^{(6)}+\cdots$$

The same expansion applied to $\psi''$ and multiplied by $h^2/12$ is

$$\frac{h^2}{12}\left(\psi''_{n+1}-2\psi''_n+\psi''_{n-1}\right)=\frac{h^4}{12}\psi_n^{(4)}+\frac{h^6}{144}\psi_n^{(6)}+\cdots$$

Subtraction cancels the fourth derivative. Since $\frac1{360}-\frac1{144}=-\frac1{240}$,

$$\psi_{n+1}-2\psi_n+\psi_{n-1}=\frac{h^2}{12}\left(\psi''_{n+1}+10\psi''_n+\psi''_{n-1}\right)-\frac{h^6}{240}\psi_n^{(6)}+\cdots$$

Define

$$T_n=\frac{h^2}{6}(V_n-E),\qquad F_n=(1-T_n)\psi_n .$$

The differential equation says $h^2\psi_n''/12=T_n\psi_n$. Dropping the residual and collecting equal indices gives

$$F_{n+1}+F_{n-1}=(2+10T_n)\psi_n .$$

Now $2+10T_n=12-10(1-T_n)$ and $\psi_n=(1-T_n)^{-1}F_n$, so

$$F_{n+1}+F_{n-1}=U_nF_n,\qquad U_n=12(1-T_n)^{-1}-10 .$$

For several channels let $F_n$ be an $m\times m$ matrix whose columns are independent solutions. Multiplying from the right by $F_n^{-1}$ gives Johnson's recursion:

$$R_n=U_n-R_{n-1}^{-1},\qquad R_n=F_{n+1}F_n^{-1},\qquad R_0^{-1}=0 .$$

The starting value expresses $\psi_0=0$ with finite $V_0$. Each $U_n$ is symmetric, $R_1=U_1$, and the inverse of a symmetric matrix is symmetric, so by induction every $R_n$ is symmetric and has real eigenvalues.

## Why the ratios stay bounded

**Forbidden region.** From the definition,

$$U_n-2=12\left[(1-T_n)^{-1}-1\right]=12\,T_n(1-T_n)^{-1}.$$

If the eigenvalues of $T_n$ lie between 0 and 1, then $U_n\ge2$, meaning that no eigenvalue is below 2. Suppose $R_{n-1}\ge1$. Then $0<R_{n-1}^{-1}\le1$, and

$$1\le U_n-1\le R_n\le U_n .$$

A solution that starts in such a region has $R_1=U_1\ge2$, so the bound holds throughout it. The wave function grows exponentially, but its growth is held in $\sum\ln R_n$ and never multiplied out.

Take one channel with $\kappa=\sqrt{2(V-E)}=10$ bohr$^{-1}$, $h=0.05$ bohr and a length of 100 bohr. Here $T=(\kappa h)^2/12=0.25/12$ and $U=2.2553$. The ratios stay between $1.6488$ and $2.2553$, whereas direct propagation of the values overflows at step 1418 of 1999.

The logarithmic growth is $1000.09$, against $999.96$ for the differential equation. The excess is step error. With $q=(\kappa h)^2$,

$$U=2+q+\frac{q^2}{12}+\frac{q^3}{144}+\cdots,\qquad 2\cosh\sqrt q=2+q+\frac{q^2}{12}+\frac{q^3}{360}+\cdots$$

The difference is $q^3/240$. Writing $U=2\cosh\theta$, a small change in $\theta$ changes $U$ by about $2\theta\,\delta\theta$, so $\delta\theta/\theta\approx q^2/480=1.3\times10^{-4}$, or about $0.13$ in a logarithm of 1000. Boundedness does not remove discretisation error.

**Allowed region.** Near a node $R_{n-1}$ can be nearly singular. Choose a small $\delta$ and replace any eigenvalue of $R_n$ smaller than $\delta$ in magnitude by $+\delta$. In exact arithmetic this is equivalent to changing $U_n$ by at most $2\delta$. Every inverse then has norm at most $1/\delta$, so

$$\|R_n\|\le\|U_n\|+\frac1\delta$$

for any number of steps. If the eigenvalues of $T_n$ do not exceed $1/2$, those of $U_n$ lie between $-10$ and $14$. With $\delta=10^{-14}$ the bound is about $10^{14}$, far inside the range of double precision. With this floor, the recursion cannot overflow.

For coupled channels, avoiding overflow is not enough. When one eigenvalue of the inverse is as large as $1/\delta$, double precision rounds the matrix elements by about $10^{-16}/\delta$, and the other eigenvalues inherit that error. For $\delta=10^{-14}$ it is of order $10^{-3}$ to $10^{-2}$, which can change the count near a level. A floor of about $10^{-8}$ makes this rounding error and the change $2\delta$ comparable, and both small. For one channel there is no other eigenvalue to spoil, and $10^{-14}$ is safe.

For $U=1$ the sequence becomes $1,\ 10^{-14},\ -10^{14},\ 1,\dots$ to rounding accuracy. The node on the grid point is counted once, and 300 points give 100 nodes.

**Closed channels.** Direct propagation of a matrix solution has a second fault. If two channels grow as $e^{x}$ and $e^{3x}$ and are mixed by a rotation, both columns of $F_n$ become dominated by the faster growth. Their independent part has relative size $e^{-2x}$, about $10^{-14}$ at $x=16$ bohr, close to rounding error. There, forming $F_{n+1}F_n^{-1}$ from the columns gives an eigenvalue error of $1.8\times10^{-3}$, while the ratio recursion gives $1.3\times10^{-15}$. Both are absolute deviations of a dimensionless eigenvalue from the limiting ratio $e^{\theta}=\tfrac12\left(U+\sqrt{U^2-4}\right)$ of each unmixed channel, with $h=0.05$ bohr and $N=320$ steps. The exact ratio $\sinh((N+1)\theta)/\sinh(N\theta)$ itself differs from that limit by about $2\sinh\theta\,e^{-2N\theta}\approx0.1\,e^{-32}\approx10^{-15}$ in the slower channel, so the second figure shows only that the recursion is accurate to rounding level.

## Negative ratios count levels

For one channel with $1-T_n>0$, $F_n$ and $\psi_n$ have the same sign. Thus $R_n<0$ means a sign change between $r_n$ and $r_{n+1}$. For coupled channels a node is a point where the matrix $\psi$ is singular: some combination of its columns vanishes in all channels at once. A zero of one component is not enough.

The precise statement uses the block tridiagonal matrix $A(E)$ with diagonal blocks $U_1,\dots,U_N$ and neighbouring blocks $-1$. For vectors $y_n$ its quadratic form is

$$y^{\mathsf T}Ay=\sum_{n=1}^{N}y_n^{\mathsf T}U_ny_n-2\sum_{n=1}^{N-1}y_n^{\mathsf T}y_{n+1}.$$

Complete the square in $y_1$, using $R_1=U_1$:

$$y_1^{\mathsf T}R_1y_1-2y_1^{\mathsf T}y_2=z_1^{\mathsf T}R_1z_1-y_2^{\mathsf T}R_1^{-1}y_2,\qquad z_1=y_1-R_1^{-1}y_2 .$$

The matrix left between $y_2^{\mathsf T}$ and $y_2$ is $U_2-R_1^{-1}=R_2$. Repeating the step gives

$$y^{\mathsf T}Ay=\sum_{n=1}^{N}z_n^{\mathsf T}R_nz_n,\qquad z_n=y_n-R_n^{-1}y_{n+1},\quad z_N=y_N .$$

The change from $y$ to $z$ is triangular with unit diagonal, hence invertible. By Sylvester's law of inertia, $A$ has as many negative eigenvalues as $R_1,\dots,R_N$ have together.

It remains to connect $A$ with energies. The equation $AF=0$ is the recursion with $F_0=F_{N+1}=0$, so $A(E)$ is singular when $E$ is a Numerov level. To count these levels, let $D$ be the second-difference matrix and $M=1+D/12$. The Numerov formula reads $D\psi=2h^2M(V-E)\psi$, or

$$H\psi=E\psi,\qquad H=-\frac{1}{2h^2}M^{-1}D+V .$$

The eigenvalues of $D$ lie between $-4$ and 0, so $M$ is invertible. It commutes with $D$, so $H$ is symmetric and has $Nm$ real levels.

Since $dT_n/dE=-h^2/6$,

$$\frac{dU_n}{dE}=12(1-T_n)^{-1}\frac{dT_n}{dE}(1-T_n)^{-1}=-2h^2(1-T_n)^{-2}.$$

This is negative definite, so all eigenvalues of $A$ fall as $E$ rises. Suppose $1-T_n$ is positive definite at the trial energy. It remains so at all higher energies, and $U_n$ has no singularity there. As $E\to\infty$, $U_n\to-10$ and $A$ becomes negative definite. Each eigenvalue of $A$ that is non-negative at the trial energy therefore reaches zero once, at a level not below $E$. Subtracting these from $Nm$ gives

$$\sum_{n=1}^{N}\bigl(\text{negative eigenvalues of }R_n\bigr)=\text{number of Numerov levels below }E .$$

Degenerate levels are counted with their multiplicity. The statement was tested for two channels and 99 points in all 197 gaps between the levels of $H$.

The sign of $\det R_n$ is not a substitute, because two negative eigenvalues have a positive product. Two identical uncoupled channels with three nodes each give six negative eigenvalues and no negative determinant.

## The algorithm

1. Choose $E$ and check that $1-T_n$ is positive definite at all grid points.
2. Start from $R_0^{-1}=0$, or from a known $F_0F_1^{-1}$.
3. At each step diagonalise $U_n-R_{n-1}^{-1}$, apply the floor $\delta$, add the number of negative eigenvalues to the count, and form the inverse.
4. To find level $k$, bracket it between energies with counts below $k$ and at least $k$, then bisect.

## A two-channel example

Both channels have $l=0$ and the attraction $-2/\sqrt{r^2+1}$. Their thresholds are 0 and $0.5$ hartree, the coupling is $0.3\,e^{-r^2/4}$ hartree, and a wall stands at 20 bohr; $r$ is in bohr. Take $h=0.1$ bohr and $E=-0.1$ hartree. The first matrices are

$$R_1=U_1=\begin{pmatrix}1.9623&0.0060\\0.0060&1.9723\end{pmatrix},\qquad U_2=\begin{pmatrix}1.9629&0.0059\\0.0059&1.9728\end{pmatrix}.$$

The determinant of $R_1$ is $3.8702$. Exchanging its diagonal elements, reversing the off-diagonal sign and dividing by the determinant gives the inverse, so

$$R_2=U_2-\begin{pmatrix}0.5096&-0.0015\\-0.0015&0.5070\end{pmatrix}=\begin{pmatrix}1.4533&0.0074\\0.0074&1.4658\end{pmatrix}.$$

Near the first node the eigenvalues of $R_n$ are:

- at $r=1.7$ bohr, $0.106$ and $0.947$;
- at $r=1.8$ bohr, $-7.484$ and $0.937$;
- at $r=1.9$ bohr, $0.926$ and $2.117$.

The small positive eigenvalue has inverse $9.47$. Subtracting this from an eigenvalue of $U$ near 2 gives roughly $-7.5$. At the next step $2+1/7.484$ is roughly $2.1$. These estimates neglect the slight rotation of the eigenvectors; the program uses the full matrices.

The four negative eigenvalues occur at $r=1.8$, $3.0$, $5.2$ and $10.9$ bohr, each placing a node within the following step. A separate diagonalisation in a sine basis gives the levels $-0.822$, $-0.332$, $-0.222$, $-0.153$ and $-0.082$ hartree, followed by higher ones. Four lie below $-0.1$ hartree, as the count says. The fifth level is pushed up by the wall: with the wall at 50 bohr it falls to $-0.096$ hartree, while the first four keep the digits shown and the count remains four.

## The error of a level found by bisection

Let $\psi$ be a normalised solution with energy $E$, and let $F=(1-T)\psi$ on the grid. It does not satisfy $AF=0$; the Numerov residual gives

$$(AF)_n=\frac{h^6}{240}\psi_n^{(6)} .$$

Let the Numerov level be $E+\varepsilon$ with vector $F+\delta F$. Projecting $(A+\varepsilon\,dA/dE)(F+\delta F)=0$ on $F$ gives, to leading order,

$$F^{\mathsf T}AF+\varepsilon F^{\mathsf T}\frac{dA}{dE}F=0,$$

because $F^{\mathsf T}A\,\delta F=(AF)^{\mathsf T}\delta F$ is a product of two small quantities. The second term is $-2h^2\varepsilon\sum_n\psi_n^{\mathsf T}\psi_n$. In the first, $F\approx\psi$. Replacing $h\sum_n$ by an integral gives

$$\varepsilon=\frac{h^4}{480}\int\psi^{\mathsf T}\psi^{(6)}dr=-\frac{h^4}{480}\int|\psi'''|^2dr .$$

The last form follows from three integrations by parts. Their end terms contain $\psi$, $\psi''$ or $\psi^{(4)}$. The first two vanish at both ends. The third equals $4V'\psi'$ there: it vanishes at the origin because $V'(0)=0$, and is negligible at the wall for the low, localised states.

For the lowest level at $h=0.05$ bohr, bisection gives $-0.82236231$ hartree. Its error relative to the sine-basis value is $-4.30\times10^{-8}$ hartree, and the formula predicts the same to three digits. Halving the step from $0.1$ bohr reduces the error by a factor close to 16, also for the next two levels.

## The origin of an atom

For $V=-Z/r$ and $l=0$, the solution with unit slope starts as $\psi=r-Zr^2+\cdots$. Although $\psi_0=0$, the product $T_0\psi_0=h^2\psi''(0)/12=-Zh^2/6$ is finite. Hence

$$F_0=\frac{Zh^2}{6},\qquad R_0^{-1}=\frac{F_0}{F_1}\approx\frac{Zh/6}{(1-Zh)(1+Zh/6)} .$$

The denominator uses $\psi_1\approx h(1-Zh)$ and $T_1\approx-Zh/6$, which requires $Zh\ll1$; so do the error estimates below. At $Zh=0.5$ the lowest level is off by about $-10^{-2}Z^2$ hartree even with this starting ratio, so a heavy atom needs a correspondingly finer step near the nucleus. For small $Zh$ the relative error of the starting ratio is of order $h^2$, so the value of $F_0$ it implies is wrong by order $h^4$. The starting ratio contains no $E$, so the eigenvalues of $A$ still fall with energy, and a difference of two counts still gives the number of levels between.

If $F_0$ is neglected, the first row of $AF$ acquires the error $F_0$. The projection above then gives $2h\varepsilon\int\psi^2dr=F_0F_1$. For the lowest state $\psi=re^{-Zr}$, with $\int\psi^2dr=1/(4Z^3)$ and $F_1\approx h$, this is $\varepsilon\approx Z^4h^2/3$. At $Z=1$ and $h=0.05$ bohr the estimate is $8.3\times10^{-4}$ hartree; the computed error is $7.9\times10^{-4}$. Including $F_0$ changes it to $-9.3\times10^{-7}$ hartree and restores fourth order.

For $l=1$, $\psi\approx r^2$ also has $\psi''(0)\ne0$ and needs its own starting ratio.

A large centrifugal term threatens the count itself. At the first point

$$T_1\approx\frac{h^2}{6}\,\frac{l(l+1)}{2h^2}=\frac{l(l+1)}{12},$$

independent of $h$, so refining the grid does not help. For $l=3$ this is 1 and $1-T_1$ is nearly singular. For $l=4$, with $Z=1$, $h=0.05$ bohr and $E=-1$ hartree, $T_1=1.66$. Then $U_1$ is negative and a node is counted, although $E$ lies below the whole potential and no level exists there. Starting at the second point, where $T_2=0.41$, removes the false node. This places a wall at $r=h$, where the true solution is small, of order $h^{l+1}$; for $l=4$ and $Z=1$ the wall shifts the lowest level by only about $5\times10^{-12}$ hartree at $h=0.8$ bohr, and by still less at $0.4$ and $0.2$ bohr. The second point does not always suffice. Near the origin $T_n\approx l(l+1)/(12n^2)$, so $T_2\approx l(l+1)/48$ exceeds 1 from $l=7$ on; the recursion must start at the first point where $T_n<1$.

## Values computed for the example and the checks

```
Barrier: kappa 10.0 1/bohr, h 0.05 bohr, length 100.0 bohr
Barrier: U = 2.255319, smallest and largest R = 1.648828, 2.255319
Barrier: direct recursion overflows at step 1418 of 1999
Barrier: sum of ln R = 1000.0875, exact log growth = 999.9587
Zero ratio: U = 1, N = 300, floor = 1e-14, largest |R| = 1.000e+14
Zero ratio: nodes = 100, negative matrix eigenvalues = 100
Closed channels: decay constants 1.0, 3.0 1/bohr, mixing angle 0.5 rad, h 0.05 bohr, 320 steps
Closed channels: ratio error, direct columns = 1.8e-03, ratio recursion = 1.3e-15
Count theorem: h 0.2 bohr, correct in all 197 gaps between Numerov levels
Model: charge 2.0, softening 1.0 bohr, threshold 0.5 hartree, coupling 0.3 hartree, wall 20.0 bohr
Model: h = 0.1 bohr, N = 199, trial energy = -0.1 hartree
Model: U_1 = R_1: 11 = 1.962320, 12 = 0.005952, 22 = 1.972266
Model: U_2: 11 = 1.962895, 12 = 0.005909, 22 = 1.972841
Model: R_2: 11 = 1.453289, 12 = 0.007447, 22 = 1.465806
Model: near first node, n = 17, r = 1.7 bohr, eigenvalues of R = 0.10564, 0.94662
Model: near first node, n = 18, r = 1.8 bohr, eigenvalues of R = -7.48400, 0.93666
Model: near first node, n = 19, r = 1.9 bohr, eigenvalues of R = 0.92607, 2.11670
Model: nodes lie within one step after r/bohr = 1.8, 3.0, 5.2, 10.9
Model: nodes = 4, sine-basis levels below trial energy = 4
Model: largest |eigenvalue of R| = 7.484
Model: sine-basis levels/hartree = -0.822362, -0.331502, -0.221657, -0.152987, -0.082203, 0.006289, 0.123446, 0.200140
Level 1: E(h=0.1) = -0.822362955, E(h=0.05) = -0.822362309, reference = -0.822362266 hartree
Level 1: error at h=0.05: -4.298e-08, predicted -4.296e-08 hartree, order 4.002
Level 2: E(h=0.1) = -0.331502524, E(h=0.05) = -0.331502073, reference = -0.331502043 hartree
Level 2: error at h=0.05: -2.999e-08, predicted -2.998e-08 hartree, order 4.002
Level 3: E(h=0.1) = -0.221657662, E(h=0.05) = -0.221657394, reference = -0.221657377 hartree
Level 3: error at h=0.05: -1.781e-08, predicted -1.780e-08 hartree, order 4.002
Equal channels: nodes of one = 3, eigenvalue count = 6, negative determinants = 0
Coulomb Z=1, F_0 neglected: errors at h=0.05, 0.025 bohr = 7.901e-04, 2.030e-04 hartree, order 1.961
Coulomb Z=1, F_0 included: errors at h=0.05, 0.025 bohr = -9.340e-07, -5.833e-08 hartree, order 4.001
High l: l = 4, h = 0.05 bohr, E = -1.0 hartree, lowest potential = -0.0250 hartree
High l: T_1 = 1.6587, T_2 = 0.4129, nodes from n=1: 1, from n=2: 0
```
